# The Optical Sum Rule of a Tight-Binding Band: verification in Python

```python
"""Optical sum rule of a tight-binding band.

Result under test:
    integral_0^inf Re sigma_xx d(omega) = pi S / (2 V),
    S = -(e^2/hbar^2) * sum_d d^2 <K_d>,
K_d = hopping energy of bonds with x-displacement +-d, V = volume.
If all x hops have length a, S = -(e^2 a^2/hbar^2) <K_x>.
Cluster tests use e = hbar = a = 1 and energies in units of the hopping t.
A = vector potential, J = -dH/dA = total current, P = sum of positions.
The sign of the charge does not affect any tested quantity.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

# ---------- many-electron cluster: 6 sites, 3 up and 3 down electrons ----------
SITES = 6
BASIS = [frozenset(c) for c in combinations(range(SITES), 3)]
INDEX = {s: n for n, s in enumerate(BASIS)}
DIM = len(BASIS)
OCC = np.array([[float(i in s) for i in range(SITES)] for s in BASIS])
N_UP = np.repeat(OCC, DIM, axis=0)
N_DOWN = np.tile(OCC, (DIM, 1))
DOUBLE = np.sum(N_UP * N_DOWN, axis=1)


def hopping(amplitudes, A=0.0, ring=True):
    """One-electron hopping matrix; amplitudes = {distance: t_distance}."""
    h = np.zeros((SITES, SITES), complex)
    for d, t in amplitudes.items():
        for j in range(SITES if ring else SITES - d):
            i = (j + d) % SITES
            h[i, j] += -t * np.exp(1j * A * d)
            h[j, i] += -t * np.exp(-1j * A * d)
    return h


def many_body(h):
    """Lift a one-electron matrix to the space of both spin species."""
    M = np.zeros((DIM, DIM), complex)
    for col, s in enumerate(BASIS):
        for j in s:
            rest = s - {j}
            sign_j = (-1) ** sum(q < j for q in rest)
            for i in range(SITES):
                if i not in rest and h[i, j] != 0:
                    sign_i = (-1) ** sum(q < i for q in rest)
                    M[INDEX[rest | {i}], col] += sign_i * sign_j * h[i, j]
    one = np.eye(DIM)
    return np.kron(M, one) + np.kron(one, M)


def ring_H(A, U):
    return many_body(hopping({1: 1.0}, A)) + np.diag(U * DOUBLE)


def current(A, U):
    step = 1e-4
    return -(ring_H(A + step, U) - ring_H(A - step, U)) / (2 * step)


def trapezoid_weights(x):
    w = np.full(len(x), x[1] - x[0])
    w[0] *= 0.5
    w[-1] *= 0.5
    return w


print("Six-site Hubbard ring, 6 electrons (e=hbar=a=t=1)")
print("  U   -<Kx>   (2/pi)*integral   Drude   finite-freq")
ring_kinetic = []
ring_drude = []
for U in (0.0, 4.0, 8.0):
    E, vec = np.linalg.eigh(ring_H(0.0, U))
    ground = vec[:, 0]
    assert E[1] - E[0] > 1e-3
    minus_K = -np.vdot(ground, ring_H(0.0, 0.0) @ ground).real

    # Field pulse: A jumps from 0 to kick; follow the current in time.
    kick = 1e-3
    Ek, vk = np.linalg.eigh(ring_H(kick, U))
    times = np.linspace(0.0, 40.0, 801)
    coeff = (vk.conj().T @ ground)[:, None] * np.exp(-1j * np.outer(Ek, times))
    J_eig = vk.conj().T @ current(kick, U) @ vk
    J_t = np.sum(coeff.conj() * (J_eig @ coeff), axis=0).real
    sigma_t = J_t / (-kick)
    # Gaussian window: broadens the spectrum and keeps its integrated weight.
    window = np.exp(-0.5 * (0.2 * times) ** 2)
    omega = np.linspace(0.0, 40.0, 801)
    sigma_w = np.cos(np.outer(omega, times)) @ (
        sigma_t * window * trapezoid_weights(times))
    integral = sigma_w @ trapezoid_weights(omega)
    assert abs(2 * integral / np.pi - minus_K) < 1e-4 * minus_K

    # Drude part from energy curvature, the rest from current matrix elements.
    h = 2e-3
    E_plus = np.linalg.eigvalsh(ring_H(h, U))[0]
    E_minus = np.linalg.eigvalsh(ring_H(-h, U))[0]
    drude = (E_plus - 2 * E[0] + E_minus) / h**2
    J_0m = vec.conj().T @ (current(0.0, U) @ ground)
    finite = 2 * np.sum(np.abs(J_0m[1:]) ** 2 / (E[1:] - E[0]))
    assert abs(drude + finite - minus_K) < 3e-4 * minus_K
    ring_kinetic.append(minus_K)
    ring_drude.append(drude / minus_K)
    print(f"{U:4.1f} {minus_K:8.4f} {2*integral/np.pi:12.4f}"
          f" {drude:13.4f} {finite:10.4f}")
assert ring_kinetic[0] > ring_kinetic[1] > ring_kinetic[2]
assert ring_drude[0] > ring_drude[1] > ring_drude[2]

# ---------- open chain: disorder, interactions, two hop lengths, heat ----------
t2, U, V_near, kT = 0.3, 3.0, 0.7, 0.5
site_energy = np.array([0.4, -0.7, 0.1, 0.9, -0.3, -0.5])
density = N_UP + N_DOWN
K1 = many_body(hopping({1: 1.0}, ring=False))
K2 = many_body(hopping({2: t2}, ring=False))
diagonal = (U * DOUBLE + density @ site_energy
            + V_near * np.sum(density[:, 1:] * density[:, :-1], axis=1))
E, vec = np.linalg.eigh(K1 + K2 + np.diag(diagonal))
prob = np.exp(-(E - E[0]) / kT)
prob /= prob.sum()
P = vec.conj().T @ ((density @ np.arange(SITES))[:, None] * vec)
gap = E[None, :] - E[:, None]
spectral = np.sum((prob[:, None] - prob[None, :]) * gap * np.abs(P) ** 2)
mean_K1 = np.sum(prob * np.sum(vec.conj() * (K1 @ vec), axis=0).real)
mean_K2 = np.sum(prob * np.sum(vec.conj() * (K2 @ vec), axis=0).real)
weighted = -(mean_K1 + 4 * mean_K2)
plain = -(mean_K1 + mean_K2)
assert abs(spectral - weighted) < 1e-8 * abs(weighted)
assert abs(spectral - plain) > 1e-2 * abs(plain)
print("Open disordered chain, second-neighbour hops (t=1)")
print(f"  t2={t2}, U={U}, V_near={V_near}, kT={kT}")
print("  site energies:", " ".join(f"{x:.1f}" for x in site_energy))
print(f"  <K_1> = {mean_K1:.4f}, <K_2> = {mean_K2:.4f}")
print(f"  (2/pi)*weight from dipole spectrum = {spectral:.4f}")
print(f"  -sum d^2 <K_d> = {weighted:.4f}")
print(f"  -<K_1+K_2> without d^2 = {plain:.4f}")

# ---------- continuum electron in V0 cos(2 pi x/a): full f-sum ----------
V0 = 20.0  # energy unit hbar^2/(m a^2), length unit a
G = 2 * np.pi * np.arange(-8, 9)
coupling = 0.5 * V0 * (np.eye(len(G), k=1) + np.eye(len(G), k=-1))


def bloch(k):
    return np.linalg.eigh(np.diag(0.5 * (k + G) ** 2) + coupling)


k_grid = (np.arange(80) + 0.5) * 2 * np.pi / 80 - np.pi
band, curvature, interband = [], [], []
for k in k_grid:
    Ek, ck = bloch(k)
    dk = 5e-3
    curvature.append((bloch(k + dk)[0][0] - 2 * Ek[0] + bloch(k - dk)[0][0]) / dk**2)
    p_m0 = ck.T @ ((k + G) * ck[:, 0])
    interband.append(2 * np.sum(p_m0[1:] ** 2 / (Ek[1:] - Ek[0])))
    band.append(Ek[0])
band, curvature, interband = map(np.array, (band, curvature, interband))
assert np.max(np.abs(curvature + interband - 1)) < 5e-5
half = np.abs(k_grid) < np.pi / 2
t_band = -np.mean(band * np.cos(k_grid))
tb_share = 2 * t_band * np.mean(np.cos(k_grid[half]))
assert abs(tb_share / curvature[half].mean() - 1) < 0.05
assert abs(curvature.mean()) < 1e-5
print("Cosine potential, lowest band, weight per electron / (pi e^2/2m)")
print(f"  V0 = {V0:.1f}, fitted t = {t_band:.4f} hbar^2/(m a^2)")
print(f"  half-filled: intraband {curvature[half].mean():.4f},"
      f" interband {interband[half].mean():.4f}")
print(f"  half-filled: nearest-neighbour estimate {tb_share:.4f}")
print(f"  filled: intraband {abs(curvature.mean()):.4f},"
      f" interband {interband.mean():.4f}")

# ---------- simple cubic one-band model metal ----------
a = 0.25e-9   # lattice constant, m
t = 0.5       # hopping, eV
tau = 10e-15  # relaxation time, s
e, hbar, m = const.e, const.hbar, const.m_e
kB = const.k / e
confinement = hbar**2 / (m * a**2) / e  # eV
mass_ratio = 2 * t / confinement        # m/m* at the band bottom

theta = (np.arange(80) + 0.5) * np.pi / 80  # octant of the Brillouin zone
c = np.cos(theta)
energy = -2 * t * (c[:, None, None] + c[None, :, None] + c[None, None, :])


def occupation(mu, T):
    return expit((mu - energy) / (kB * T))


def x_bond_energy(filling, T):
    """Return -<K_x> per site and its Fermi-surface counterpart, in eV."""
    mu = brentq(lambda x: 2 * occupation(x, T).mean() - filling,
                -6 * t - 40 * kB * T, 6 * t + 40 * kB * T, xtol=1e-11)
    f = occupation(mu, T)
    from_bonds = 2 * np.mean(2 * t * c[:, None, None] * f)
    slope = f * (1 - f) / (kB * T)
    velocity = 2 * t * np.sin(theta)[:, None, None]
    return from_bonds, 2 * np.mean(velocity**2 * slope)


print("Simple cubic model metal")
print(f"  a = {a*1e9:.2f} nm, t = {t:.2f} eV, T = 300 K")
print(f"  hbar^2/(m a^2) = {confinement:.4f} eV")
print(f"  m/m* at band bottom = {mass_ratio:.4f}")
print("  n/site  -<Kx>/site(eV)  n_eff/site  n_eff/n")
results = {}
for filling in (0.002, 0.1, 0.5, 1.0, 1.5, 1.9):
    bonds, surface = x_bond_energy(filling, 300.0)
    assert abs(bonds - surface) < 2e-3 * bonds  # finite k grid
    results[filling] = bonds
    n_eff = bonds / confinement
    print(f"  {filling:5.3f} {bonds:12.5f} {n_eff:14.5f} {n_eff/filling:10.4f}")
filled = 2 * np.mean(2 * t * c[:, None, None] * occupation(100.0, 300.0))
assert abs(filled) < 1e-10
print(f"  2.000 {abs(filled):12.5f} {abs(filled)/confinement:14.5f}"
      f" {abs(filled)/confinement/2:10.4f}")
assert abs(results[0.5] - results[1.5]) < 1e-6
assert abs(results[0.002] / confinement / 0.002 / mass_ratio - 1) < 0.05

kx = results[1.0]
weight = np.pi * e**2 * (kx * e) / (2 * hbar**2 * a)  # S/(m s)
density_total = 1 / a**3
weight_free = np.pi * density_total * e**2 / (2 * m)
plasma = hbar * np.sqrt(2 * weight / (np.pi * const.epsilon_0)) / e
plasma_free = hbar * np.sqrt(2 * weight_free / (np.pi * const.epsilon_0)) / e
sigma_dc = 2 * weight * tau / np.pi
sigma_free = 2 * weight_free * tau / np.pi
# The integrated Drude peak must return the weight for any relaxation time.
for trial in (tau, 3 * tau):
    dc = 2 * weight * trial / np.pi
    area = quad(lambda w: dc / (1 + (w * 1e15 * trial) ** 2), 0, np.inf)[0] * 1e15
    assert abs(area / weight - 1) < 1e-6
hot = x_bond_energy(1.0, 3000.0)[0]
assert hot < kx
print("Half filling, 300 K")
print(f"  electron density = {density_total:.3e} m^-3")
print(f"  integrated weight = {weight:.4e} S/(m s)")
print(f"  pi n e^2/(2m) = {weight_free:.4e} S/(m s)")
print(f"  plasma energy = {plasma:.3f} eV; from n and m: {plasma_free:.3f} eV")
print(f"  relaxation time = {tau*1e15:.1f} fs")
print(f"  resistivity = {1e8/sigma_dc:.2f} microohm cm")
print(f"  resistivity from n and m = {1e8/sigma_free:.2f} microohm cm")
print(f"  -<Kx>/site at 3000 K = {hot:.5f} eV")
print(f"  weight ratio 3000 K / 300 K = {hot/kx:.4f}")
print("PASS")
```

It prints:

```
Six-site Hubbard ring, 6 electrons (e=hbar=a=t=1)
  U   -<Kx>   (2/pi)*integral   Drude   finite-freq
 0.0   8.0000       8.0000        8.0000     0.0000
 4.0   6.3343       6.3343        3.9169     2.4174
 8.0   3.9256       3.9256        0.5795     3.3461
Open disordered chain, second-neighbour hops (t=1)
  t2=0.3, U=3.0, V_near=0.7, kT=0.5
  site energies: 0.4 -0.7 0.1 0.9 -0.3 -0.5
  <K_1> = -5.4993, <K_2> = -0.1594
  (2/pi)*weight from dipole spectrum = 6.1368
  -sum d^2 <K_d> = 6.1368
  -<K_1+K_2> without d^2 = 5.6587
Cosine potential, lowest band, weight per electron / (pi e^2/2m)
  V0 = 20.0, fitted t = 0.1481 hbar^2/(m a^2)
  half-filled: intraband 0.1883, interband 0.8117
  half-filled: nearest-neighbour estimate 0.1887
  filled: intraband 0.0000, interband 1.0000
Simple cubic model metal
  a = 0.25 nm, t = 0.50 eV, T = 300 K
  hbar^2/(m a^2) = 1.2192 eV
  m/m* at band bottom = 0.8202
  n/site  -<Kx>/site(eV)  n_eff/site  n_eff/n
  0.002      0.00196        0.00161     0.8029
  0.100      0.08080        0.06627     0.6627
  0.500      0.26105        0.21411     0.4282
  1.000      0.33393        0.27389     0.2739
  1.500      0.26105        0.21411     0.1427
  1.900      0.08080        0.06627     0.0349
  2.000      0.00000        0.00000     0.0000
Half filling, 300 K
  electron density = 6.400e+28 m^-3
  integrated weight = 7.7592e+20 S/(m s)
  pi n e^2/(2m) = 2.8329e+21 S/(m s)
  plasma energy = 4.916 eV; from n and m: 9.394 eV
  relaxation time = 10.0 fs
  resistivity = 20.24 microohm cm
  resistivity from n and m = 5.54 microohm cm
  -<Kx>/site at 3000 K = 0.31403 eV
  weight ratio 3000 K / 300 K = 0.9404
PASS
```
